**Bloch-Grüneisen temperature of electrons in silicon's twofold valleys**

The program evaluates k_B T_BG = 2ħv k_F with k_F = √(πn), where n is the sheet density and v the longitudinal sound speed; for 10¹³ cm⁻² and 9 km/s it prints 77.06 K. It asserts k_F against explicit filling of plane-wave states, and the largest phonon wavevector against numerical solution of energy conservation. It also asserts the thermal factor of the acoustic scattering rate, its high- and low-temperature limits, and its agreement within 2% with an integral that keeps the phonon energy in the conservation law. The low-temperature powers 4, 5 and 6 are asserted for in-plane, bulk and screened in-plane phonons. A Hartree Schrödinger-Poisson model is checked through Airy levels and the force balance at the wall. With an assumed depletion charge of 10¹² cm⁻², the output shows about 93% of the electrons in the ground subband at T_BG, which lowers the estimate to about 74 K; a smaller depletion charge lowers it further. For a rigidly displaced electron distribution and no screening, the rate falls to half its equipartition value at 21.8 K for in-plane phonons and at 32.4 K for bulk phonons. A drift that depends on electron energy raises these temperatures.

## Numerical check

```python
"""Bloch-Grueneisen temperature of electrons in silicon's twofold valleys.

Result under test:  kB*T_BG = 2*hbar*v*kF  with  kF = sqrt(pi*n),
n = sheet density, v = longitudinal sound speed, spin and valley factors 2 and 2.
Also tested: the acoustic scattering rate divided by its equipartition value,
R(T) = (1/pi) int_0^pi (1-cos th) (y/sinh y)^2 dth,  y = (T_BG/2T) sin(th/2).
Units inside the program: nm, eV, K.  Layer model: Hartree, hard wall at z = 0.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, expit

KB = sc.k / sc.e                                   # eV/K
H2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/(2 m0), eV nm^2
E_EPS0 = sc.e / sc.epsilon_0 * 1e9                 # e/eps0, V nm

# Inputs: round or rough typical values
n = 0.1                  # nm^-2, equals 1e13 cm^-2
v = 9000.0               # m/s
m_t, m_l = 0.19, 0.92    # transverse and longitudinal mass / m0
n_dep = 0.01             # nm^-2, depletion charge, equals 1e12 cm^-2
eps_si, eps_ox = 11.7, 3.9
lattice = 0.543          # nm

hv = sc.hbar * v / sc.e * 1e9                      # hbar*v, eV nm
kF = np.sqrt(np.pi * n)
A = H2M / m_t                                      # hbar^2/(2 m_t)
EF = A * kF**2
T_BG = 2 * hv * kF / KB
q0 = hv / A                                        # 2 m_t v / hbar

# Test: fill plane waves of a periodic box, four electrons per orbital
box = 2000.0
idx = np.arange(-230, 231)
radii = np.sort(np.hypot(idx[:, None], idx[None, :]).ravel())
kF_count = 2 * np.pi / box * radii[int(round(n * box**2 / 4)) - 1]
assert abs(kF_count / kF - 1) < 1e-3               # finite-box granularity
assert abs(T_BG - 80) < 5

# Test: largest phonon wavevector allowed by exact energy conservation


def absorbed_q(angle):
    def transfer(kp):
        return np.sqrt(kF**2 + kp**2 - 2 * kF * kp * np.cos(angle))
    kp = brentq(lambda x: A * (x**2 - kF**2) - hv * transfer(x),
                kF, kF + 2 * q0, xtol=1e-14)
    return transfer(kp)


q_max = max(absorbed_q(a) for a in np.linspace(0.1, np.pi, 200))
assert abs(q_max / (2 * kF + q0) - 1) < 1e-8

# Test: thermal factor from direct integration over electron energy
for w in (0.7, 2.3, 6.0):                          # phonon energy / kB T
    bose = 1 / np.expm1(w)
    absorb = quad(lambda e: expit(-e) * expit(e + w), -50, 50, points=[-w, 0])[0]
    emit = quad(lambda e: expit(-e) * expit(e - w), -50, 50, points=[0, w])[0]
    direct = (bose * absorb + (bose + 1) * emit) / (2 / w)
    assert abs(direct / ((w / 2) / np.sinh(w / 2))**2 - 1) < 1e-6

nodes, weights = np.polynomial.legendre.leggauss(240)
u, wu = (nodes + 1) / 2, weights / 2
theta, w_theta = np.pi * u**3, 3 * np.pi * u**2 * wu
qz, w_qz = 12 * u**3, 36 * u**2 * wu               # nm^-1


def rate_ratio(T, form=None, q_screen=0.0):
    """Rate over equipartition rate; form = |I(qz)|^2 turns on bulk phonons."""
    q = 2 * kF * np.sin(theta / 2)
    w_ang = w_theta * (1 - np.cos(theta)) * (q / (q + q_screen))**2
    if form is None:
        q_total, w_z = q[:, None], np.ones(1)
    else:
        q_total = np.sqrt(q[:, None]**2 + qz[None, :]**2)
        w_z = form * w_qz
    y = np.clip(hv * q_total / (2 * KB * T), 1e-9, 300)
    return w_ang @ (y / np.sinh(y))**2 @ w_z / (w_ang.sum() * w_z.sum())


def full_ratio(T):
    """Same ratio, keeping all electron energies and exact conservation."""
    kT = KB * T
    energy = np.linspace(max(EF - 30 * kT, 1e-3), EF + 30 * kT, 1501)
    k = np.sqrt(energy / A)[:, None]
    a_max = np.arccos(-q0 / (2 * k))
    q = q0 + 2 * k * np.cos(a_max * u[None, :])
    w = hv * q
    e = energy[:, None]
    f = expit((EF - e) / kT) * expit((e + w - EF) / kT)
    inner = (q**3 / np.expm1(w / kT) * f * a_max) @ wu
    return np.trapezoid(inner, energy) * hv / (kT**2 * np.pi * kF**2) \
        if hasattr(np, "trapezoid") else \
        np.trapz(inner, energy) * hv / (kT**2 * np.pi * kF**2)


full_dev = []
for T in (T_BG / 4, T_BG):
    full_dev.append(full_ratio(T) / rate_ratio(T) - 1)
    assert abs(full_dev[-1]) < 0.02                # order (kT/EF)^2, (q0/kF)^2

# Test: high- and low-temperature limits
assert abs(rate_ratio(3 * T_BG) - (1 - 1 / (16 * 9))) < 2e-4
low_law = 16 * np.pi**3 / 15 * 0.01**3
assert abs(rate_ratio(0.01 * T_BG) / low_law - 1) < 5e-3


def levels(V, h, mass, count):
    """Lowest levels and normalized states at z = h, 2h, ... with a hard wall."""
    t = H2M / mass / h**2
    E, psi = eigh_tridiagonal(V + 2 * t, -t * np.ones(len(V) - 1),
                              select='i', select_range=(0, count - 1))
    return E, psi / np.sqrt(h)


# Test: solver against Airy zeros in a triangular well
field = E_EPS0 / eps_si * (n_dep + n / 2)          # eV/nm
z_test = 0.05 * np.arange(1, 600)
E_num = levels(field * z_test, 0.05, m_l, 3)[0]
E_airy = -ai_zeros(3)[0] * (H2M / m_l * field**2)**(1 / 3)
assert np.max(np.abs(E_num / E_airy - 1)) < 3e-3   # mesh error


def inversion_layer(T, h, depth=30.0, count=8):
    """Self-consistent subbands of both valley sets at temperature T."""
    kT, c = KB * T, E_EPS0 / eps_si
    z = h * np.arange(0, int(round(depth / h)))
    V = field * z
    sets = ((m_l, m_t, 2), (m_t, np.sqrt(m_t * m_l), 4))
    for _ in range(900):
        solved = [levels(V[1:], h, s[0], count) for s in sets]

        def fill(mu):
            return [s[2] * s[1] / (2 * np.pi * H2M) * kT
                    * np.logaddexp(0, (mu - r[0]) / kT)
                    for s, r in zip(sets, solved)]
        mu = brentq(lambda x: sum(p.sum() for p in fill(x)) - n, -1, 4,
                    xtol=1e-13)
        pop = fill(mu)
        rho = np.zeros_like(z)
        for p, r in zip(pop, solved):
            rho[1:] += r[1]**2 @ p
        above = n - cumulative_trapezoid(rho, z, initial=0)
        V_new = c * cumulative_trapezoid(n_dep + above, z, initial=0)
        change = np.max(np.abs(V_new - V))
        if change < 1e-7:
            break
        V = V + 0.1 * (V_new - V)
    assert change < 1e-7
    wall = 0.0
    for s, p, r in zip(sets, pop, solved):
        slope = (8 * r[1][0] - r[1][1]) / (6 * h)
        wall += np.sum(p * H2M / s[0] * slope**2)
    ground = np.concatenate(([0.0], solved[0][1][:, 0]**2))
    return dict(z=z, h=h, ground=ground, f0=pop[0][0] / n,
                f4=pop[1].sum() / n, gap=solved[1][0][0] - solved[0][0][0],
                gap2=solved[0][0][1] - solved[0][0][0],
                mu=mu - solved[0][0][0],
                balance=wall / (c * n * (n_dep + n / 2)))


cold = inversion_layer(T_BG, 0.05)
coarse = inversion_layer(T_BG, 0.10)
warm = inversion_layer(300.0, 0.05)
for layer in (cold, warm):
    assert abs(layer['balance'] - 1) < 0.01        # wall force, mesh error

# Bulk phonons: spread of qz from the ground-subband density at T_BG,
# kept fixed in the bulk ratios at all temperatures
z, h, dens = cold['z'], cold['h'], cold['ground']
form = np.abs(np.exp(1j * np.outer(qz, z)) @ dens * h)**2
assert abs((form @ w_qz) / np.pi / (np.sum(dens**2) * h) - 1) < 5e-3
p_qz = form * w_qz / (form @ w_qz)
T_back = hv * (p_qz @ np.sqrt(4 * kF**2 + qz**2)) / KB
qz_rms = np.sqrt(p_qz @ qz**2)
z_mean = np.sum(z * dens) * h

# Screening wavevector from the density of states, mean permittivity
q_tf = E_EPS0 / (eps_si + eps_ox) * 4 / (4 * np.pi * A)


def exponent(T, **kw):
    return 1 + np.log2(rate_ratio(2 * T, **kw) / rate_ratio(T, **kw))


def half_temperature(**kw):
    return brentq(lambda T: rate_ratio(T, **kw) - 0.5, 2, 400)


p_flat = exponent(0.3)
p_bulk = exponent(0.3, form=form)
p_scr = exponent(0.1, q_screen=q_tf)
assert abs(p_flat - 4) < 0.02
assert abs(p_bulk - 5) < 0.03
assert abs(p_scr - 6) < 0.05                       # correction of order q/q_tf

x = 2 * kF * lattice / 4                           # chain with period a/2
bend = 1 - np.sin(x) / x

print(f"sheet density n                     {n*1e14:.2e} cm^-2")
print(f"sound speed v                       {v/1e3:.1f} km/s")
print(f"masses m_t, m_l                     {m_t:.2f}, {m_l:.2f} m0")
print(f"depletion charge                    {n_dep*1e14:.1e} cm^-2")
print(f"permittivities Si, oxide            {eps_si}, {eps_ox} eps0")
print(f"kF from formula                     {kF:.4f} nm^-1")
print(f"kF from counting states             {kF_count:.4f} nm^-1")
print(f"2 kF                                {2*kF:.4f} nm^-1")
print(f"hbar v                              {hv*1e3:.4f} meV nm")
print(f"phonon energy at 2 kF               {2*hv*kF*1e3:.3f} meV")
print(f"T_BG                                {T_BG:.2f} K")
print(f"T_BG if valley factor were 1        {T_BG*np.sqrt(2):.1f} K")
print(f"Fermi energy, one subband           {EF*1e3:.1f} meV")
print(f"Fermi temperature                   {EF/KB:.0f} K")
print(f"inelastic shift 2 m_t v/hbar        {q0:.4f} nm^-1")
print(f"shift relative to 2 kF              {100*q0/(2*kF):.2f} %")
print(f"full/quasi-elastic - 1 at T_BG/4    {100*full_dev[0]:.3f} %")
print(f"full/quasi-elastic - 1 at T_BG      {100*full_dev[1]:.3f} %")
for T in (10.0, 20.0, 40.0, T_BG, 300.0):
    print(f"R at {T:6.2f} K: in-plane, bulk       "
          f"{rate_ratio(T):.4f}, {rate_ratio(T, form=form):.4f}")
print(f"T at R=1/2, in-plane phonons        {half_temperature():.1f} K")
print(f"T at R=1/2, in-plane, screened      {half_temperature(q_screen=q_tf):.1f} K")
print(f"T at R=1/2, bulk phonons            {half_temperature(form=form):.1f} K")
print(f"low-T power, in-plane               {p_flat:.3f}")
print(f"low-T power, bulk                   {p_bulk:.3f}")
print(f"low-T power, in-plane, screened     {p_scr:.3f}")
print(f"screening wavevector                {q_tf:.2f} nm^-1")
print(f"mean depth of ground subband        {z_mean:.2f} nm")
print(f"rms qz                              {qz_rms:.2f} nm^-1")
print(f"mean backscatter phonon, bulk       {T_back:.0f} K")
for name, d in (("T_BG", cold), ("300 K", warm)):
    print(f"at {name}: ground subband share      {100*d['f0']:.1f} %")
    print(f"at {name}: fourfold valley share     {100*d['f4']:.1f} %")
    print(f"at {name}: fourfold level above it   {d['gap']*1e3:.1f} meV")
    print(f"at {name}: next twofold level        {d['gap2']*1e3:.1f} meV")
    print(f"at {name}: Fermi level above it      {d['mu']*1e3:.1f} meV")
    print(f"at {name}: wall force / expected     {d['balance']:.4f}")
print(f"T_BG with ground share at T_BG      {T_BG*np.sqrt(cold['f0']):.1f} K")
print(f"mesh 0.10 to 0.05 nm: share shift   "
      f"{100*(cold['f0']-coarse['f0']):.3f} percentage points")
print(f"mesh 0.10 to 0.05 nm: level shift   "
      f"{(cold['gap']-coarse['gap'])*1e3:.3f} meV")
print(f"phonon branch bending at 2 kF       {100*bend:.2f} %")
for speed in (5.5, 8.4, 9.1):
    print(f"T_BG for rough speed {speed} km/s      {T_BG*speed*1e3/v:.1f} K")
print("finished without a failed check")
```

Printed output:

```
sheet density n                     1.00e+13 cm^-2
sound speed v                       9.0 km/s
masses m_t, m_l                     0.19, 0.92 m0
depletion charge                    1.0e+12 cm^-2
permittivities Si, oxide            11.7, 3.9 eps0
kF from formula                     0.5605 nm^-1
kF from counting states             0.5604 nm^-1
2 kF                                1.1210 nm^-1
hbar v                              5.9239 meV nm
phonon energy at 2 kF               6.641 meV
T_BG                                77.06 K
T_BG if valley factor were 1        109.0 K
Fermi energy, one subband           63.0 meV
Fermi temperature                   731 K
inelastic shift 2 m_t v/hbar        0.0295 nm^-1
shift relative to 2 kF              2.64 %
full/quasi-elastic - 1 at T_BG/4    -0.119 %
full/quasi-elastic - 1 at T_BG      -0.219 %
R at  10.00 K: in-plane, bulk       0.0937, 0.0314
R at  20.00 K: in-plane, bulk       0.4458, 0.2411
R at  40.00 K: in-plane, bulk       0.7998, 0.6088
R at  77.06 K: in-plane, bulk       0.9400, 0.8513
R at 300.00 K: in-plane, bulk       0.9959, 0.9881
T at R=1/2, in-plane phonons        21.8 K
T at R=1/2, in-plane, screened      23.0 K
T at R=1/2, bulk phonons            32.4 K
low-T power, in-plane               4.001
low-T power, bulk                   5.001
low-T power, in-plane, screened     5.985
screening wavevector                1.84 nm^-1
mean depth of ground subband        1.28 nm
rms qz                              1.35 nm^-1
mean backscatter phonon, bulk       112 K
at T_BG: ground subband share      92.6 %
at T_BG: fourfold valley share     6.0 %
at T_BG: fourfold level above it   71.5 meV
at T_BG: next twofold level        71.0 meV
at T_BG: Fermi level above it      58.3 meV
at T_BG: wall force / expected     1.0020
at 300 K: ground subband share      69.1 %
at 300 K: fourfold valley share     24.8 %
at 300 K: fourfold level above it   89.0 meV
at 300 K: next twofold level        91.7 meV
at 300 K: Fermi level above it      38.2 meV
at 300 K: wall force / expected     1.0019
T_BG with ground share at T_BG      74.1 K
mesh 0.10 to 0.05 nm: share shift   -0.011 percentage points
mesh 0.10 to 0.05 nm: level shift   -0.027 meV
phonon branch bending at 2 kF       0.39 %
T_BG for rough speed 5.5 km/s      47.1 K
T_BG for rough speed 8.4 km/s      71.9 K
T_BG for rough speed 9.1 km/s      77.9 K
finished without a failed check
```
